# Miniband width from belly and neck Shubnikov-de Haas frequencies

**Question**

I am working through an exercise on a doped superlattice with the magnetic field along the growth axis $z$. The structure has 6 nm wells and 3.5 nm barriers, and the in-plane mass is $m=0.067\,m_e$. The Fermi level lies above the top of the lowest miniband but below the second one. A calculated Shubnikov-de Haas trace between 1.5 and 8 T, Fourier analysed in $1/B$, shows two strong peaks at 31.83 T and 20.23 T. I am asked for the miniband width.

I see that the peaks should belong to the widest and narrowest sections of the Fermi surface, the belly and the neck. But each area depends on the Fermi energy, which I am not given. I also don't know whether I must assume a cosine miniband, whether the answer is the full or the half width, or why a continuous range of $k_z$ gives two sharp frequencies. And how far could I trust the answer for a real sample?

**Answer**

The Fermi energy drops out when you subtract the two frequencies, and the shape of the miniband does not matter. The mass does not drop out, and in a real structure it limits the accuracy even when the two peaks are well resolved.

**The levels and their frequencies**

Take $e>0$, measure energy from the miniband bottom, and write

$$E=\frac{\hbar^2k_\perp^2}{2m}+\varepsilon(k_z),\qquad \varepsilon(0)=0,\qquad \varepsilon(\pi/d)=\Delta .$$

Here $d$ is the period and $\Delta$ is the full width. I assume that $\varepsilon$ is even and rises steadily from $k_z=0$ to $\pi/d$, and that $m$ is the same for all $k_z$.

A field along $z$ leaves $k_z$ conserved and turns the in-plane motion into Landau levels:

$$E_N(k_z)=\varepsilon(k_z)+\left(N+\tfrac12\right)\hbar\omega_c,\qquad \omega_c=\frac{eB}{m}.$$

At fixed $k_z$, level $N$ crosses the Fermi level when $E_F-\varepsilon(k_z)=(N+\frac12)\hbar eB/m$, that is, when

$$\frac1B=\left(N+\tfrac12\right)\frac{\hbar e}{m[E_F-\varepsilon(k_z)]}.$$

Successive crossings are equally spaced in $1/B$. The inverse of the spacing is the frequency

$$F(k_z)=\frac{m[E_F-\varepsilon(k_z)]}{\hbar e}.$$

This agrees with the Onsager relation $F=\hbar A/(2\pi e)$: the Fermi circle at this $k_z$ has area $A=\pi k_\perp^2=2\pi m[E_F-\varepsilon(k_z)]/\hbar^2$.

**Why two frequencies survive**

I take the oscillating part of the in-plane resistance to follow the density of states at $E_F$. This supplies the frequencies, but it is not a full theory of the transport amplitudes.

Each Landau level holds $2eB/h$ electrons per unit area and layer, including spin. Dividing by the level spacing gives $(2eB/h)/(\hbar\omega_c)=m/(\pi\hbar^2)$, the zero-field density of states per layer. Relative to that value, levels with Gaussian broadening $\sigma$ give

$$\frac{g}{g_0}=\left\langle\hbar\omega_c\sum_N G_\sigma\!\left(E_F-\varepsilon-(N+\tfrac12)\hbar\omega_c\right)\right\rangle,$$

where $G_\sigma$ is a normalized Gaussian and the brackets average over $\theta=k_zd$ from $-\pi$ to $\pi$.

If $E_F-\Delta\gg\sigma$, the sum may be extended to negative $N$ with negligible error. It is then periodic in $x=(E_F-\varepsilon)/(\hbar\omega_c)$ with period 1, so it has a Fourier series. The offset $\frac12$ gives the factor $e^{-i\pi p}=(-1)^p$, and the Gaussian gives its own Fourier transform. Since $x=F/B$,

$$\frac{g}{g_0}=1+2\sum_{p=1}^{\infty}(-1)^p e^{-2\pi^2p^2\sigma^2/(\hbar\omega_c)^2}\left\langle\cos\frac{2\pi pF(\theta)}{B}\right\rangle .$$

Consider $p=1$. Where $F$ changes with $\theta$, neighbouring sections oscillate out of step and cancel. They stay in step where $dF/d\theta=0$, which happens at $\theta=0$ and $\theta=\pi$. Near the belly, $F\simeq F_{\rm belly}-\frac12|F''|\theta^2$, with primes for derivatives in $\theta$. The integral needed is

$$\int_{-\infty}^{\infty}e^{-i\pi|F''|\theta^2/B}\,d\theta=\sqrt{\frac{B}{|F''|}}\,e^{-i\pi/4}.$$

At the neck $F$ has a minimum, so the sign of the phase reverses. With the factor $1/(2\pi)$ from the average,

$$\left\langle\cos\frac{2\pi F}{B}\right\rangle\simeq\frac1{2\pi}\left[\sqrt{\frac{B}{|F''_{\rm belly}|}}\cos\!\left(\frac{2\pi F_{\rm belly}}B-\frac\pi4\right)+\sqrt{\frac{B}{|F''_{\rm neck}|}}\cos\!\left(\frac{2\pi F_{\rm neck}}B+\frac\pi4\right)\right].$$

The constant phases $\mp\pi/4$ shift the oscillations without changing their frequencies. The approximation needs $2\pi(F_{\rm belly}-F_{\rm neck})/B\gg1$. For your structure it differs from the full average between 0.8 and 2 T by less than 1% of the largest value of that average. Over the 1.5 to 8 T of your trace the difference is about 2.6%.

**Subtracting the frequencies**

The two extremal frequencies are

$$F_{\rm belly}=\frac{mE_F}{\hbar e},\qquad F_{\rm neck}=\frac{m(E_F-\Delta)}{\hbar e}.$$

Therefore

$$F_{\rm belly}-F_{\rm neck}=\frac{m\Delta}{\hbar e},\qquad \Delta=\frac{\hbar e}{m}\left(F_{\rm belly}-F_{\rm neck}\right).$$

Only the two edge energies entered, so no cosine form was needed. For $\varepsilon=\frac{\Delta}{2}(1-\cos k_zd)$, the quantity recovered is $\Delta$, not the prefactor $\Delta/2$.

**Your numbers**

For $m=0.067\,m_e$, $\hbar e/m=1.7279$ meV/T. The peaks give

$$\Delta=1.7279\times(31.83-20.23)=1.7279\times11.60=20.04\ \text{meV}.$$

To see whether this is right, calculate the miniband directly. With a conduction-band step of 0.25 eV and the same mass in both layers, plane-wave diagonalization gives $\Delta=20.03$ meV. The close agreement tests the extraction within this model; it is not the accuracy to expect from a sample. This width is also that of the bare band-edge profile. At the density found below, a self-consistent Hartree potential changes it to 20.05 meV with the donors in the wells, 20.7 meV with uniform doping and 21.8 meV with the donors in the barriers. For a constant mass the frequency formula still returns the actual width, because that potential depends on $z$ only.

The belly peak alone gives $E_F=1.7279\times31.83=55.0$ meV. The second miniband starts 145 meV above the bottom of the first, so the Fermi level does lie in the gap.

The peak heights also show that the miniband is not a pure cosine. Write $\varepsilon=c_0+c_1\cos\theta+c_2\cos2\theta+\dots$; the calculation gives $c_2/c_1=-0.067$. Keeping these two harmonics, the curvatures are proportional to $|1+4c_2/c_1|=0.73$ at the belly and $|1-4c_2/c_1|=1.27$ at the neck. Stationary phase then predicts a neck-to-belly height ratio of $\sqrt{0.73/1.27}=0.76$. The spectrum, after compensation for the Gaussian damping, also gives 0.76.

The carrier density offers a separate check. Summing the occupied in-plane states over the miniband gives

$$n=\frac{m(E_F-\langle\varepsilon\rangle)}{\pi\hbar^2d}.$$

With $\langle\varepsilon\rangle=9.34$ meV, this is $1.35\times10^{18}\ \text{cm}^{-3}$. Because $m(E_F-\varepsilon)=\hbar eF$, the density equals $e\langle F\rangle/(\pi\hbar d)$, which the measured frequencies fix apart from the shape of the miniband. A Hall density far from this value would therefore cast doubt on the peak assignment or on the period, although in a sample it can also come from depleted end periods or a parallel conducting layer. It does not test the assumed mass.

**When there is no usable neck**

*Fermi level inside the miniband.* If $E_F<\Delta$, the Fermi surface closes before the zone boundary. At the closing point $\varepsilon=E_F$, so $F=0$ and there is no oscillation from that end. The belly remains, and it tells you $E_F$ but only a lower bound on the width, $\Delta>E_F$.

I checked this by keeping the miniband and moving the Fermi level to 14.0 meV, with fields of 0.4 to 3 T and a broadening of 0.2 meV. At the frequency $m|E_F-\Delta|/(\hbar e)$, where a careless use of the formula would place a neck, the amplitude is 0.0002 of the belly amplitude.

*Very narrow miniband.* Write $F=\langle F\rangle+\delta F(\theta)$. If $2\pi|\delta F|/B\ll1$ throughout the field range, expansion to first order gives

$$\left\langle\cos\frac{2\pi F}{B}\right\rangle\simeq\cos\frac{2\pi\langle F\rangle}{B}-\frac{2\pi\langle\delta F\rangle}{B}\sin\frac{2\pi\langle F\rangle}{B}=\cos\frac{2\pi\langle F\rangle}{B},$$

because $\langle\delta F\rangle=0$. You then see one line, as for uncoupled layers.

*Limited field range.* To separate the lines, the trace must contain enough beat cycles:

$$(F_{\rm belly}-F_{\rm neck})\left(\frac1{B_{\min}}-\frac1{B_{\max}}\right).$$

Yours contains $11.6\times(1/1.5-1/8)=6.3$. About two is a reasonable working minimum for seeing two peaks in a smoothly windowed Fourier transform. At that limit the peaks still overlap and, for some positions of the field window, merge into one. When two are seen, their apparent separation, and so the inferred width, can be wrong by 10% or more. Three or more cycles give a much safer reading.

**Which mass should you use?**

In a real structure the mass depends on energy and differs between well and barrier. The subtraction must then be written more generally. Define the cyclotron mass by $m_c=(\hbar^2/2\pi)\,dA/dE$. The Onsager relation gives $dF/dE=m_c/(\hbar e)$. The belly area vanishes at energy 0 and the neck area at energy $\Delta$, so

$$\hbar eF_{\rm belly}=\int_0^{E_F}m_{\rm belly}\,dE,\qquad \hbar eF_{\rm neck}=\int_\Delta^{E_F}m_{\rm neck}\,dE.$$

Split the first integral at $\Delta$ and subtract:

$$\hbar e(F_{\rm belly}-F_{\rm neck})=\int_0^\Delta m_{\rm belly}\,dE-\int_\Delta^{E_F}(m_{\rm neck}-m_{\rm belly})\,dE .$$

For a constant common mass this returns $m\Delta$. Otherwise, the required mass is mainly an average over the miniband's own energy range, not the cyclotron mass at $E_F$. A small difference between neck and belly masses also accumulates over the interval from $\Delta$ to $E_F$.

To size the effect, I used a two-band model with $m_{\rm well}=m(1+E/E_g)$ and $m_{\rm barrier}=m[1+(E+U_v)/E_g]$. Here $E$ is measured from the well's conduction edge, $E_g\simeq1.5$ eV is the well's gap and $U_v\simeq0.13$ eV is a rough valence-band step. The layer widths, the conduction step and the 55 meV distance from miniband bottom to Fermi level are held fixed.

The changed masses alter the miniband itself: its true width is now 16.3 meV. The frequencies from the extremal areas are 34.98 and 24.97 T. The widths inferred from them are:

- With the band-edge mass, $1.7279\times10.01=17.3$ meV, which is 6% above the true width.
- With the mean cyclotron mass at $E_F$, $0.0762\,m_e$, the result is 15.2 meV, which is 7% below it.

The mass that would give the right width is $0.067\times17.3/16.3=0.071\,m_e$, between the two. So a cyclotron mass obtained from the temperature dependence of the peaks does not by itself remove the bias. The size of the bias depends on the band model. This one gives a barrier band-edge mass of $0.084\,m_e$, below the roughly $0.091\,m_e$ of Al$_{0.3}$Ga$_{0.7}$As. A three-band Kane model with that barrier mass gives a true width near 15 meV, read about 8% high with the band-edge mass and 7% low with the cyclotron mass at $E_F$.

**How close is this to a real sample?**

The parameters are rough typical values for an n-type GaAs/(Al,Ga)As superlattice. The assumed broadening of 1 meV may be optimistic for this doping. For a Lorentzian level of half-width $\Gamma=\hbar/(2\tau)$, the first-harmonic damping factor is

$$e^{-2\pi\Gamma/(\hbar\omega_c)}=e^{-\pi/(\omega_c\tau)}=e^{-\pi/(\mu_qB)},\qquad \mu_q=\frac{e\tau}{m}.$$

A quantum mobility of 3000 cm²/Vs, or 0.3 m²/Vs, corresponds to $\Gamma=1.7279/(2\times0.3)=2.9$ meV. The factor is then 0.0009 at 1.5 T and 0.12 at 5 T. If the useful trace starts at 5 T, even an unlimited upper field gives only $11.6/5=2.3$ beat cycles. In that case, poor peak separation could matter more than the mass correction.

For your constant-mass structure with 1 meV broadening, the first two effects below change the inferred width by about 1% or less. The last two change the oscillation amplitude but not the frequencies:

- **Fermi-level motion.** Holding the density fixed makes $E_F$ move by up to 1.1 meV between 1.5 and 8 T. The recovered width is 19.95 to 19.97 meV, depending on the sampling in $1/B$, or 0.3 to 0.4% below the true value. Sharper levels increase the error: the width is 1.5% low at a broadening of 0.5 meV and 2% low at 0.25 meV.
- **Misalignment.** Tilting the field by 5° at fixed $E_F$ changes the extremal areas and gives 19.8 meV, 1% low.
- **Temperature.** Thermal smearing multiplies the first harmonic by $X/\sinh X$, with $X=2\pi^2k_BT/(\hbar\omega_c)$. At 1.5 T this is 0.86 at 1.5 K and 0.35 at 4.2 K, so cooling mainly helps the low-field end.
- **Spin.** Linear Zeeman shifts $\pm\frac12g\mu_BB$ change $2\pi F/B$ by the constants $\pm\pi gm/(2m_e)$. Averaging the two spins multiplies the first harmonic by $\cos[\pi gm/(2m_e)]$, which is 0.999 for $|g|=0.44$, and leaves its frequency unchanged.

For the exercise, the answer is 20.0 meV. For a sample with similar parameters and well-resolved peaks, I would allow an error of 5 to 10% from the mass alone, unless the frequencies are fitted with a band model that includes its energy and layer dependence. The remaining values are in the numerical output below.

## Calculated quantities

```
well width: 6.0 nm
barrier width: 3.5 nm
period: 9.5 nm
conduction-band step: 0.25 eV
in-plane mass: 0.067 m_e
Fermi level above miniband bottom: 55.0 meV
Gaussian level broadening: 1.0 meV
lowest field: 1.5 T
highest field: 8.0 T
hbar e/m: 1.7279 meV/T
miniband bottom above well edge: 57.43 meV
miniband width, plane waves: 20.030 meV
miniband width, interface matching: 20.030 meV
second/first cosine coefficient: -0.0668
second miniband above first bottom: 145.4 meV
mean miniband energy: 9.341 meV
carrier density: 1.345e+18 cm^-3
belly frequency from area: 31.831 T
neck frequency from area: 20.239 T
m Delta/(hbar e): 11.592 T
belly peak read from spectrum: 31.83 T
neck peak read from spectrum: 20.23 T
peak difference: 11.60 T
recovered miniband width: 20.04 meV
error of recovered width: 0.07 %
neck/belly peak height: 0.76
beat cycles in field window: 6.28
stationary-phase error, 0.8-2 T: 0.74 %
Fermi level for missing-neck test: 14.02 meV
false neck/belly height in that test: 0.0002
spin factor for |g| = 0.44: 0.9989
largest Fermi-level shift, fixed density: 1.13 meV
recovered width, fixed density: 19.97 meV
two-band model: true width: 16.31 meV
two-band model: belly frequency: 34.98 T
two-band model: neck frequency: 24.97 T
two-band model: belly cyclotron mass: 0.0761 m_e
two-band model: neck cyclotron mass: 0.0764 m_e
two-band: width from band-edge mass: 17.30 meV
two-band: width from mean cyclotron mass: 15.21 meV
recovered width, field tilted 5 degrees: 19.83 meV
thermal factor, 1.5 K and 1.5 T: 0.855
thermal factor, 4.2 K and 1.5 T: 0.352
lower quantum mobility considered: 3000 cm2/Vs
its damping factor at 1.5 T: 0.00093
its damping factor at 5 T: 0.123
```
